# The effective-mass sum rule and the conduction mass of GaAs: a numerical check

```python
"""Effective-mass sum rule and the Kane estimate of the GaAs conduction mass.

Result under test, for a non-degenerate band n in a local periodic potential:
    m/m* = 1 + sum_l F_ln,   F_ln = 2 |<l|p_x|n>|^2 / (m (E_n - E_l)),
and, for a zincblende conduction edge coupled to the top valence states only,
    m/m* = 1 + (E_P/3) (2/E_g + 1/(E_g + Delta)).
m: free-electron mass; m*: band mass; E_P = 2 |<S|p_x|X>|^2 / m: Kane energy;
E_g: gap; Delta: spin-orbit splitting of the valence edge.
Wave vectors are in units of 2 pi/a, momenta in 2 pi hbar/a, energies in eV.
"""
import itertools
import numpy as np
from scipy import constants as const

LATTICE = 5.64e-10                      # GaAs lattice constant, m
RYDBERG = const.value("Rydberg constant times hc in eV")
KIN = const.hbar**2 * (2 * np.pi / LATTICE)**2 / (2 * const.m_e * const.e)

# Empirical form factors in Ry: |G|^2 -> (symmetric, antisymmetric)
FORM = {3: (-0.23, 0.07), 4: (0.0, 0.05), 8: (0.01, 0.0), 11: (0.06, 0.01)}
COND = 4                                # index of the lowest conduction band


def second_derivative(func, step):
    """Five-point central second derivative at zero."""
    return (-func(2 * step) + 16 * func(step) - 30 * func(0.0)
            + 16 * func(-step) - func(-2 * step)) / (12 * step**2)


class Crystal:
    """Plane-wave Hamiltonian with a basis that does not change with k."""

    def __init__(self, form, cutoff):
        self.G = np.array([g for g in itertools.product(range(-8, 9), repeat=3)
                           if len({c % 2 for c in g}) == 1
                           and sum(c * c for c in g) <= cutoff])
        diff = self.G[:, None, :] - self.G[None, :, :]
        norm2 = (diff**2).sum(axis=2)
        phase = np.pi / 4 * diff.sum(axis=2)
        self.V = np.zeros(norm2.shape, dtype=complex)
        for shell, (sym, anti) in form.items():
            value = sym * np.cos(phase) + 1j * anti * np.sin(phase)
            self.V += np.where(norm2 == shell, RYDBERG * value, 0)

    def hamiltonian(self, k):
        return self.V + np.diag(KIN * ((self.G + k)**2).sum(axis=1))

    def strengths(self, k, band):
        """Energies, states and the terms F_ln of the sum rule."""
        energy, states = np.linalg.eigh(self.hamiltonian(k))
        px = states.conj().T @ ((self.G[:, 0] + k[0]) * states[:, band])
        gaps = energy[band] - energy
        gaps[band] = np.inf
        return energy, states, px, 4 * KIN * np.abs(px)**2 / gaps

    def curvature_mass(self, k, band):
        """m/m* from the numerical curvature of the band along x."""
        def energy(q):
            shifted = k + np.array([q, 0.0, 0.0])
            return np.linalg.eigvalsh(self.hamiltonian(shifted))[band]
        return second_derivative(energy, 0.004) / (2 * KIN)


def edge_data(crystal):
    """Gap, Kane energy and m/m* at the zone centre."""
    energy, _, px, F = crystal.strengths(np.zeros(3), COND)
    assert energy[3] - energy[1] < 1e-7          # threefold valence edge
    assert energy[COND] - energy[3] > 0.3
    assert energy[COND + 1] - energy[COND] > 0.3  # single conduction state
    kane = 4 * KIN * np.sum(np.abs(px[1:4])**2)
    return energy[COND] - energy[3], kane, 1 + F.sum()


# --- Sum rule against band curvature, at the zone centre and elsewhere ---
gaas = Crystal(FORM, 35)
gamma = np.zeros(3)
general_k = np.array([0.13, 0.07, 0.21])
energy, states, px, F = gaas.strengths(gamma, COND)
gap, kane_energy, inverse_mass = edge_data(gaas)
curv_gamma = gaas.curvature_mass(gamma, COND)
sum_general = 1 + gaas.strengths(general_k, COND)[3].sum()
curv_general = gaas.curvature_mass(general_k, COND)
assert abs(inverse_mass - curv_gamma) < 2e-3
assert abs(sum_general - curv_general) < 2e-3

valence_term = F[1:4].sum()
lowest_term = F[0]
next_term = F[5:8].sum()
remote_term = F.sum() - valence_term
assert abs(lowest_term) < 1e-8           # s-like to s-like is forbidden
assert np.all(F[COND + 1:] <= 0)

# --- Basis convergence ---
gap_big, kane_big, inverse_big = edge_data(Crystal(FORM, 51))
assert abs(kane_big / kane_energy - 1) < 0.02
assert abs(gap_big - gap) < 0.1

# --- Size of the Kane energy from the lattice constant ---
weights = np.abs(states[:, COND])**2
kane_bound = 4 * KIN * np.sum(weights * gaas.G[:, 0]**2)
weight_111 = weights[(gaas.G**2).sum(axis=1) == 3].sum()
kane_lattice = 4 * KIN
assert kane_energy <= kane_bound
assert abs(kane_lattice / kane_energy - 1) < 0.35

# --- Does the gap move more than the Kane energy? ---
scan = []
for sym8 in (0.005, 0.010, 0.015):
    changed = dict(FORM)
    changed[8] = (sym8, 0.0)
    scan.append((sym8,) + edge_data(Crystal(changed, 35)))
gap_change = abs(scan[2][1] - scan[0][1]) / scan[1][1]
kane_change = abs(scan[2][2] - scan[0][2]) / scan[1][2]
assert gap_change > 3 * kane_change
assert (scan[2][1] - scan[0][1]) * (1 / scan[2][3] - 1 / scan[0][3]) > 0

# --- Zone average of absorption strengths in a one-dimensional lattice ---
# H = (q + n)^2 + cos(x); energy unit hbar^2 G^2 / 2m, momentum unit hbar G
def absorption_sum(q):
    n = np.arange(-12, 13)
    H = np.diag((q + n)**2) + 0.5 * (np.eye(25, k=1) + np.eye(25, k=-1))
    level, vec = np.linalg.eigh(H)
    p = vec.T @ ((q + n) * vec[:, 0])
    return np.sum(4 * p[1:]**2 / (level[1:] - level[0]))


zone = (np.arange(80) + 0.5) / 80 - 0.5
zone_average = np.mean([absorption_sum(q) for q in zone])
centre_sum, edge_sum = absorption_sum(0.0), absorption_sum(0.5)
assert abs(zone_average - 1) < 1e-6
assert abs(centre_sum - 1) > 0.01        # the average is not trivial

# --- Kane formula against an eight-band matrix ---
GAP_IN, SPLIT_IN, MASS_ROUGH = 1.5, 0.34, 0.067   # rough measured values


def kane_formula(kane, gap_value, split):
    return 1 + kane / 3 * (2 / gap_value + 1 / (gap_value + split))


pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
angular = np.zeros((3, 3, 3), complex)
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    angular[i, j, l], angular[i, l, j] = -1j, 1j
L_sigma = sum(np.kron(angular[i], pauli[i]) for i in range(3))
so_value, so_state = np.linalg.eigh(L_sigma)
x_up = np.zeros(6)
x_up[0] = 1
weight_j32 = np.sum(np.abs(so_state[:, so_value > 0].conj().T @ x_up)**2)
assert abs(weight_j32 - 2 / 3) < 1e-12

direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)


def eight_band_energy(x):
    """Conduction energy; x^2 = hbar^2 k^2 / 2m in eV."""
    H = np.zeros((8, 8), complex)
    H[:2, :2] = GAP_IN * np.eye(2)
    H[2:, 2:] = SPLIT_IN / 3 * (L_sigma - np.eye(6))
    coupling = 1j * np.sqrt(kane_energy) * x * direction
    H[:2, 2:] = np.kron(coupling[None, :], np.eye(2))
    H[2:, :2] = H[:2, 2:].conj().T
    return np.linalg.eigvalsh(H + x**2 * np.eye(8))[-1]


inverse_kane = kane_formula(kane_energy, GAP_IN, SPLIT_IN)
inverse_eight = second_derivative(eight_band_energy, 0.005) / 2
assert abs(inverse_kane - inverse_eight) < 1e-3

# --- Predictions for GaAs ---
inverse_single = 1 + kane_energy / GAP_IN
inverse_lattice = kane_formula(kane_lattice, GAP_IN, SPLIT_IN)
inverse_remote = inverse_kane + remote_term
for value in (inverse_kane, inverse_lattice, inverse_remote):
    assert abs(1 / value / MASS_ROUGH - 1) < 0.35

print("PSEUDOPOTENTIAL GaAs, no spin-orbit coupling")
print(f"lattice constant: {LATTICE * 1e10:.2f} angstrom")
for shell, (sym, anti) in FORM.items():
    print(f"form factors |G|^2={shell}: S {sym:.2f}, A {anti:.2f} Ry")
print(f"plane waves: {len(gaas.G)}")
print(f"hbar^2 (2pi/a)^2 / 2m: {KIN:.3f} eV")
print(f"gap at zone centre: {gap:.3f} eV")
print(f"next conduction level above edge: {energy[5] - energy[4]:.3f} eV")
print(f"Kane energy E_P: {kane_energy:.2f} eV")
print(f"valence term in m/m*: {valence_term:.3f}")
print(f"next three conduction bands' term: {next_term:.3f}")
print(f"all remote bands' term: {remote_term:.3f}")
print(f"m/m* at zone centre, sum rule: {inverse_mass:.4f}")
print(f"m/m* at zone centre, curvature: {curv_gamma:.4f}")
print(f"m* at zone centre: {1 / inverse_mass:.4f} m")
print(f"general k: {general_k} in 2pi/a")
print(f"m/m* at general k, sum rule: {sum_general:.4f}")
print(f"m/m* at general k, curvature: {curv_general:.4f}")
print(f"larger basis: gap {gap_big:.3f} eV, E_P {kane_big:.2f} eV")
print("SIZE OF E_P")
print(f"lattice estimate 2(2pi hbar/a)^2/m: {kane_lattice:.2f} eV")
print(f"upper bound 2<p_x^2>/m: {kane_bound:.2f} eV")
print(f"share of bound in valence edge: {kane_energy / kane_bound:.3f}")
print(f"weight of 111 waves in conduction state: {weight_111:.3f}")
print("CHANGE OF THE SYMMETRIC FORM FACTOR AT |G|^2=8")
for sym8, gap_s, kane_s, inv_s in scan:
    print(f"S {sym8:.3f} Ry: gap {gap_s:.3f} eV, E_P {kane_s:.2f} eV, "
          f"m* {1 / inv_s:.4f} m")
print(f"relative change over scan: gap {gap_change:.3f}, "
      f"E_P {kane_change:.3f}")
print("COSINE LATTICE, lowest band, H=(q+n)^2+cos(x)")
print(f"absorption sum at zone centre: {centre_sum:.4f}")
print(f"absorption sum at zone edge: {edge_sum:.4f}")
print(f"absorption sum, zone average: {zone_average:.6f}")
print("KANE PREDICTION FOR GaAs")
print(f"rough measured gap, input: {GAP_IN:.1f} eV")
print(f"rough measured splitting, input: {SPLIT_IN:.2f} eV")
print(f"weight of X-up in j=3/2: {weight_j32:.4f}")
print(f"m/m*, Kane formula: {inverse_kane:.4f}")
print(f"m/m*, eight-band curvature: {inverse_eight:.4f}")
print(f"m*, Kane formula: {1 / inverse_kane:.4f} m")
print(f"m*, Kane formula, in kg: {const.m_e / inverse_kane:.3e} kg")
print(f"m*, single gap 1+E_P/E_g: {1 / inverse_single:.4f} m")
print(f"m*, Kane with lattice estimate of E_P: {1 / inverse_lattice:.4f} m")
print(f"m*, Kane plus remote bands: {1 / inverse_remote:.4f} m")
print(f"rough measured mass, for comparison: {MASS_ROUGH:.3f} m")
print("all tests passed")
```

Printed output:

```
PSEUDOPOTENTIAL GaAs, no spin-orbit coupling
lattice constant: 5.64 angstrom
form factors |G|^2=3: S -0.23, A 0.07 Ry
form factors |G|^2=4: S 0.00, A 0.05 Ry
form factors |G|^2=8: S 0.01, A 0.00 Ry
form factors |G|^2=11: S 0.06, A 0.01 Ry
plane waves: 229
hbar^2 (2pi/a)^2 / 2m: 4.729 eV
gap at zone centre: 1.419 eV
next conduction level above edge: 3.017 eV
Kane energy E_P: 18.32 eV
valence term in m/m*: 12.915
next three conduction bands' term: -0.003
all remote bands' term: -0.047
m/m* at zone centre, sum rule: 13.8679
m/m* at zone centre, curvature: 13.8678
m* at zone centre: 0.0721 m
general k: [0.13 0.07 0.21] in 2pi/a
m/m* at general k, sum rule: 2.4283
m/m* at general k, curvature: 2.4283
larger basis: gap 1.419 eV, E_P 18.32 eV
SIZE OF E_P
lattice estimate 2(2pi hbar/a)^2/m: 18.91 eV
upper bound 2<p_x^2>/m: 19.27 eV
share of bound in valence edge: 0.951
weight of 111 waves in conduction state: 0.594
CHANGE OF THE SYMMETRIC FORM FACTOR AT |G|^2=8
S 0.005 Ry: gap 1.196 eV, E_P 18.26 eV, m* 0.0617 m
S 0.010 Ry: gap 1.419 eV, E_P 18.32 eV, m* 0.0721 m
S 0.015 Ry: gap 1.641 eV, E_P 18.38 eV, m* 0.0823 m
relative change over scan: gap 0.314, E_P 0.007
COSINE LATTICE, lowest band, H=(q+n)^2+cos(x)
absorption sum at zone centre: 0.7194
absorption sum at zone edge: 1.3310
absorption sum, zone average: 1.000000
KANE PREDICTION FOR GaAs
rough measured gap, input: 1.5 eV
rough measured splitting, input: 0.34 eV
weight of X-up in j=3/2: 0.6667
m/m*, Kane formula: 12.4614
m/m*, eight-band curvature: 12.4614
m*, Kane formula: 0.0802 m
m*, Kane formula, in kg: 7.310e-32 kg
m*, single gap 1+E_P/E_g: 0.0757 m
m*, Kane with lattice estimate of E_P: 0.0779 m
m*, Kane plus remote bands: 0.0806 m
rough measured mass, for comparison: 0.067 m
all tests passed
```
